# Electronic entropy and heat capacity with an Einstein phonon: verification in Python

```python
"""
Electron-phonon enhancement of electronic entropy and heat capacity for an
Einstein phonon of frequency w, coupling lambda, constant density of states N
per spin in an infinitely wide band (hbar = k_B = 1).  With y = w/(2 pi T) the
result under test, of second order in the electron-phonon coupling, is
  S/S0 = 1 + lambda*A,  A = 6 y^2 [1 + y Im psi1(1+iy)]
  C/C0 = 1 + lambda*B,  B = -6 y^2 [1 + 2 y Im psi1(1+iy) + y^2 Re psi2(1+iy)]
where S0 = C0 = (2 pi^2/3) N T and psi1, psi2 are derivatives of digamma psi.
The coupling adds N lambda w^2 [ln y - Re psi(1+iy)] + constant to the
electronic free energy.
In all functions below energies and temperatures are in units of w, and N = 1.
"""
import numpy as np
import mpmath as mp
from scipy.special import digamma, expit
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import fftconvolve
from scipy.constants import k as k_B, e as e_charge, N_A, R as gas_constant

mp.mp.dps = 30
pi = np.pi


def free_energy_closed(T):
    y = 1 / (2 * pi * T)
    return np.log(y) - digamma(1 + 1j * y).real


def entropy_factor(T):
    y = 1 / (2 * mp.pi * mp.mpf(float(T)))
    return float(6 * y**2 * (1 + y * mp.im(mp.psi(1, mp.mpc(1, y)))))


def heat_factor(T):
    y = 1 / (2 * mp.pi * mp.mpf(float(T)))
    z = mp.mpc(1, y)
    bracket = 1 + 2 * y * mp.im(mp.psi(1, z)) + y**2 * mp.re(mp.psi(2, z))
    return float(-6 * y**2 * bracket)


def bose(T):
    return 1 / np.expm1(1 / T)


# --- second-order free energy against exact diagonalization ----------------
# Two spinless levels, one mode, coupling g (c1+ c2 + c2+ c1)(b + b+).
levels = np.array([-0.3, 0.45])


def exact_free_energy(g, T, size=60):
    number = np.arange(size)
    lower = np.diag(np.sqrt(number[1:]), 1)
    flip = np.array([[0.0, 1.0], [1.0, 0.0]])
    H = (np.kron(np.diag(levels), np.eye(size))
         + np.kron(np.eye(2), np.diag(number))
         + g * np.kron(flip, lower + lower.T))
    one_electron = np.exp(-np.linalg.eigvalsh(H) / T).sum()
    boson = np.exp(-number / T).sum()
    return -T * np.log(boson * (1 + np.exp(-levels.sum() / T)) + one_electron)


T_ed, g_ed = 0.4, 1e-3
ed_exact = (exact_free_energy(g_ed, T_ed) - exact_free_energy(0, T_ed)) / g_ed**2
occ = expit(-levels / T_ed)
ed_formula = 0.0
for i, j in ((0, 1), (1, 0)):
    gap = levels[i] - levels[j]
    ed_formula += occ[i] * (1 - occ[j]) * (
        (bose(T_ed) + 1) / (gap - 1) + bose(T_ed) / (gap + 1))
assert abs(ed_exact / ed_formula - 1) < 1e-3


# --- principal-value integral against the digamma form ---------------------
def free_energy_integral(T):
    def weight(x):
        return x / np.expm1(x / T) / (x + 1)
    near = quad(weight, 1e-12, 3, weight='cauchy', wvar=1, limit=200)[0]
    far = quad(lambda x: weight(x) / (x - 1), 3, 3 + 60 * T, limit=200)[0]
    return 2 * (near + far)


for T in (0.15, 0.5):
    assert abs(free_energy_integral(T) - free_energy_closed(T)) < 1e-7


# --- explicit sum over all electron pairs of a finite band -----------------
# The grid places the phonon energy midway between two energy differences,
# which makes the plain sum a principal value.
def pair_sums(T, half_width):
    step = 1 / 10.5
    count = int(round(2 * half_width / step))
    energy = (np.arange(count) - (count - 1) / 2) * step
    pairs = fftconvolve(expit(-energy / T), expit(energy / T)[::-1]) * step**2
    x = np.arange(-(count - 1), count) * step
    return np.sum(pairs / (x - 1)), np.sum(pairs / (x + 1))


def band_entropy_factor(T, half_width):
    phonon_shift = sum(pair_sums(0.1, half_width))

    def electronic(t):
        emission, absorption = pair_sums(t, half_width)
        total = (bose(t) + 1) * emission + bose(t) * absorption
        return total - bose(t) * phonon_shift
    d = 0.003 * T
    entropy = -(electronic(T + d) - electronic(T - d)) / (2 * d)
    return entropy / (2 * pi**2 / 3 * T)


band_rows = []
for T in (0.15, 0.4, 1.0):
    # leading finite-band error is proportional to 1/half_width
    value = 2 * band_entropy_factor(T, 200) - band_entropy_factor(T, 100)
    band_rows.append((T, value, entropy_factor(T)))
    assert abs(value - entropy_factor(T)) < 3e-3


# --- self-energy and quasiparticle entropy (lambda = 1) --------------------
def self_energy(e, T):
    s = 2 * pi * T
    return 0.5 * (digamma(0.5 + 1j * (e - 1) / s).real
                  - digamma(0.5 + 1j * (e + 1) / s).real)


def self_energy_sum(e, T):
    step = 1 / 20.5
    x = np.arange(-8000, 8001) * step
    occupation_minus_half = -0.5 * np.tanh((e - x) / (2 * T))
    kernel = 0.5 * (1 / (x + 1) - 1 / (x - 1))
    return step * np.sum(occupation_minus_half * kernel)


for e in (0.2, 0.9, 2.5):
    assert abs(self_energy(e, 0.15) - self_energy_sum(e, 0.15)) < 1e-6


def thermal_weight(e, T):
    return 1 / (4 * T * np.cosh(e / (2 * T))**2)


def entropy_quasi(T):
    e = np.arange(-400, 401) * 0.1 * T
    integral = np.sum(-e * self_energy(e, T) * thermal_weight(e, T)) * 0.1 * T
    return 3 / (pi**2 * T**2) * integral


for T in (0.05, 0.1, 0.2, 0.5, 1.5):
    assert abs(entropy_quasi(T) - entropy_factor(T)) < 1e-8
    d = 1e-3 * T
    slope = ((T + d) * entropy_quasi(T + d)
             - (T - d) * entropy_quasi(T - d)) / (2 * d)
    assert abs(slope - heat_factor(T)) < 1e-4


# --- lambda = 2: self-consistent functional, logarithm not expanded --------
# The band is taken as infinite at every frequency.  The lambda^2 term that a
# finite band adds, and that remains as its width grows, is not tested here.
def functional_free_energy(lam, T, count):
    index = np.arange(count)
    w = (2 * index + 1) * pi * T
    lam_l = lam / ((2 * pi * T * index)**2 + 1)
    sigma = pi * T * (2 * np.cumsum(lam_l) - lam_l[0])
    dressed = w + sigma
    node, weight = np.polynomial.legendre.leggauss(80)
    theta = (node + 1) * pi / 4
    band = w[:, None] * np.tan(theta)
    measure = w[:, None] * weight * pi / 4 / np.cos(theta)**2
    log_part = np.sum(measure * np.log1p(
        ((dressed**2 - w**2)[:, None]) / (band**2 + w[:, None]**2)), axis=1)
    sigma_g = -2 * np.sum(measure * (sigma * dressed)[:, None]
                          / (band**2 + dressed[:, None]**2), axis=1)
    omega = -4 * T * np.sum(log_part + 0.5 * sigma_g)
    plateau = pi / 2 * lam / np.tanh(1 / (2 * T))   # phonon-shift part
    return omega + 2 * pi * T * count * plateau


lam_strong = 2.0
strong_sum = (functional_free_energy(lam_strong, 0.2, 2000)
              - functional_free_energy(lam_strong, 0.1, 4000))
strong_closed = lam_strong * (free_energy_closed(0.2) - free_energy_closed(0.1))
assert abs(strong_sum - strong_closed) < 1e-5

# --- low temperature: size and origin of the rise --------------------------
T_low = 0.005
rise_entropy = (entropy_factor(T_low) - 1) / T_low**2
rise_heat = (heat_factor(T_low) - 1) / T_low**2
e_grid = np.arange(1, 401) * 0.1 * T_low
frozen_sigma = -0.5 * np.log((1 + e_grid) / (1 - e_grid))
frozen_low = 3 / (pi**2 * T_low**2) * 2 * 0.1 * T_low * np.sum(
    -e_grid * frozen_sigma * thermal_weight(e_grid, T_low))
rise_window = (frozen_low - 1) / T_low**2
tiny = 1e-5
rise_slope = (-self_energy(tiny, T_low) / tiny - 1) / T_low**2
assert abs(rise_entropy / (4 * pi**2 / 5) - 1) < 3e-3
assert abs(rise_heat / (12 * pi**2 / 5) - 1) < 3e-3
assert abs(rise_window / (7 * pi**2 / 15) - 1) < 3e-3
assert abs(rise_slope / (pi**2 / 3) - 1) < 3e-3

# --- high temperature: disappearance, and the role of thermal smearing -----
T_high = 50.0
tail_entropy = entropy_factor(T_high) * T_high**2
tail_heat = heat_factor(T_high) * T_high**2
assert abs(tail_entropy / (3 / (2 * pi**2)) - 1) < 1e-3
assert abs(tail_heat / (-3 / (2 * pi**2)) - 1) < 1e-3


def frozen_integrand(e):
    return e * np.log(abs((1 + e) / (1 - e))) * thermal_weight(e, T_high)


edges = (0, 1, 2, 60, 40 * T_high)
frozen_high = 3 / (pi**2 * T_high**2) * sum(
    quad(frozen_integrand, a, b, limit=200)[0]
    for a, b in zip(edges[:-1], edges[1:]))
frozen_ratio = frozen_high / entropy_factor(T_high)
assert abs(frozen_ratio - 2) < 0.02


# --- sum rule: the heat-capacity enhancement integrates to zero ------------
def sum_rule_integrand(y):
    return heat_factor(1 / (2 * pi * y)) / y**2 / (2 * pi)


sum_rule = (quad(sum_rule_integrand, 0, 1)[0]
            + quad(sum_rule_integrand, 1, np.inf)[0])
assert abs(sum_rule) < 1e-6

# --- landmarks of the two curves -------------------------------------------
T_s = minimize_scalar(lambda t: -entropy_factor(t), bounds=(0.08, 0.4),
                      method='bounded', options={'xatol': 1e-8}).x
T_c = minimize_scalar(lambda t: -heat_factor(t), bounds=(0.04, 0.25),
                      method='bounded', options={'xatol': 1e-8}).x
T_min = minimize_scalar(heat_factor, bounds=(0.2, 1.5),
                        method='bounded', options={'xatol': 1e-8}).x
T_zero = brentq(heat_factor, T_c, T_min)
T_c_one = brentq(lambda t: heat_factor(t) - 1, T_c, T_zero)
T_s_one = brentq(lambda t: entropy_factor(t) - 1, T_s, 1.0)
scan_T = np.geomspace(0.01, 10, 150)
scan_A = np.array([entropy_factor(t) for t in scan_T])
scan_B = np.array([heat_factor(t) for t in scan_T])
assert scan_A.max() <= entropy_factor(T_s) + 1e-8
assert scan_B.max() <= heat_factor(T_c) + 1e-8
assert scan_B.min() >= heat_factor(T_min) - 1e-8
assert np.all((scan_A > 1) == (scan_T < T_s_one))
assert np.all((scan_B > 1) == (scan_T < T_c_one))
assert np.all((scan_B > 0) == (scan_T < T_zero))
assert abs(entropy_factor(T_s) - heat_factor(T_s)) < 1e-4
assert abs(scan_T[np.argmax(scan_T * scan_A)] / T_zero - 1) < 0.06

# --- worked example --------------------------------------------------------
lam, w_meV, dos = 0.8, 20.0, 0.5
kelvin = w_meV * 1e-3 * e_charge / k_B
gamma0 = 2 * pi**2 / 3 * dos / e_charge * k_B**2 * N_A * 1e3   # mJ/(mol K^2)
T_peak = T_c * kelvin
bare_C = gamma0 * T_peak
full_C = bare_C * (1 + lam * heat_factor(T_c))
const_C = bare_C * (1 + lam)
u = 1 / T_c
lattice_C = 3 * gas_constant * u**2 * np.exp(-u) / (1 - np.exp(-u))**2 * 1e3
extra_S = lam * gamma0 * T_zero * kelvin * entropy_factor(T_zero)

print(f"lambda = {lam}, w = {w_meV} meV, w/k_B = {kelvin:.2f} K")
print(f"N = {dos} states/(eV atom spin), N*w = {dos*w_meV*1e-3:.3f}")
print("CHECKS (energies and T in units of w)")
print(f"two-level F2/g^2: exact {ed_exact:.5f}, formula {ed_formula:.5f}")
for T, value, closed in band_rows:
    print(f"A at T={T}: band sum {value:.4f}, closed form {closed:.4f}")
print(f"lambda=2, F_el(0.2)-F_el(0.1), N=1: functional {strong_sum:.6f}")
print(f"   same from closed form: {strong_closed:.6f}")
print(f"(A-1)/T^2 at T={T_low}: {rise_entropy:.3f}"
      f"  (4pi^2/5 = {4*pi**2/5:.3f})")
print(f"   part from thermal window: {rise_window:.3f}"
      f"  (7pi^2/15 = {7*pi**2/15:.3f})")
print(f"   part from steeper slope: {rise_slope:.3f}"
      f"  (pi^2/3 = {pi**2/3:.3f})")
print(f"(B-1)/T^2 at T={T_low}: {rise_heat:.3f}"
      f"  (12pi^2/5 = {12*pi**2/5:.3f})")
print(f"A*T^2 at T=50: {tail_entropy:.5f}, B*T^2: {tail_heat:.5f}"
      f"  (3/2pi^2 = {3/(2*pi**2):.5f})")
print(f"tail with T=0 self-energy / true tail: {frozen_ratio:.4f}")
print(f"|integral of B dT| below 1e-6: {abs(sum_rule) < 1e-6}")
for e in (0.5, 2.0):
    ratio = np.log(abs((1 + e) / (1 - e))) / (2 * e)
    print(f"-ReSigma/(lambda e) at T=0, e={e}: {ratio:.4f}")
print("TABLE  T/w   T(K)     A        B       S/S0    C/C0")
for t in (0.02, 0.05, 0.1, 0.15, 0.2, 0.3, 0.5, 1.0, 2.0, 5.0):
    a, b = entropy_factor(t), heat_factor(t)
    print(f"{t:9.2f} {t*kelvin:8.2f} {a:8.4f} {b:8.4f}"
          f" {1+lam*a:8.4f} {1+lam*b:7.4f}")
print("LANDMARKS")
for label, t, v in (("A maximum", T_s, entropy_factor(T_s)),
                    ("B maximum", T_c, heat_factor(T_c)),
                    ("A back to 1", T_s_one, entropy_factor(T_s_one)),
                    ("B back to 1", T_c_one, heat_factor(T_c_one)),
                    ("B minimum", T_min, heat_factor(T_min))):
    print(f"{label}: T/w = {t:.4f}, T = {t*kelvin:.2f} K, value {v:.4f}")
print(f"B = 0: T/w = {T_zero:.4f}, T = {T_zero*kelvin:.2f} K,"
      f" A there {entropy_factor(T_zero):.4f}")
print(f"S/S0 at A maximum: {1+lam*entropy_factor(T_s):.4f}")
print(f"C/C0 at B maximum: {1+lam*heat_factor(T_c):.4f}")
print(f"C/C0 at B minimum: {1+lam*heat_factor(T_min):.4f}")
print(f"bare gamma0 = {gamma0:.4f} mJ/(mol K^2)")
print(f"At the B maximum, T = {T_peak:.2f} K, in mJ/(mol K):")
print(f"   bare C0 = {bare_C:.2f}, (1+lambda)C0 = {const_C:.2f}")
print(f"   full electronic C = {full_C:.2f}")
print(f"   lattice C, three branches = {lattice_C:.1f}")
print(f"largest extra entropy = {extra_S:.2f} mJ/(mol K)")
print("all good")
```

Printed output:

```
lambda = 0.8, w = 20.0 meV, w/k_B = 232.09 K
N = 0.5 states/(eV atom spin), N*w = 0.010
CHECKS (energies and T in units of w)
two-level F2/g^2: exact -0.47440, formula -0.47440
A at T=0.15: band sum 1.2270, closed form 1.2271
A at T=0.4: band sum 0.6682, closed form 0.6683
A at T=1.0: band sum 0.1431, closed form 0.1431
lambda=2, F_el(0.2)-F_el(0.1), N=1: functional -0.238701
   same from closed form: -0.238701
(A-1)/T^2 at T=0.005: 7.901  (4pi^2/5 = 7.896)
   part from thermal window: 4.608  (7pi^2/15 = 4.606)
   part from steeper slope: 3.291  (pi^2/3 = 3.290)
(B-1)/T^2 at T=0.005: 23.715  (12pi^2/5 = 23.687)
A*T^2 at T=50: 0.15198, B*T^2: -0.15197  (3/2pi^2 = 0.15198)
tail with T=0 self-energy / true tail: 1.9999
|integral of B dT| below 1e-6: True
-ReSigma/(lambda e) at T=0, e=0.5: 1.0986
-ReSigma/(lambda e) at T=0, e=2.0: 0.2747
TABLE  T/w   T(K)     A        B       S/S0    C/C0
     0.02     4.64   1.0032   1.0097   1.8026  1.8077
     0.05    11.60   1.0214   1.0682   1.8171  1.8546
     0.10    23.21   1.1144   1.3877   1.8915  2.1101
     0.15    34.81   1.2271   1.3931   1.9817  2.1145
     0.20    46.42   1.2082   0.8734   1.9665  1.6988
     0.30    69.63   0.9358   0.0286   1.7486  1.0229
     0.50   116.05   0.4824  -0.2703   1.3859  0.7837
     1.00   232.09   0.1431  -0.1261   1.1145  0.8991
     2.00   464.18   0.0374  -0.0363   1.0299  0.9710
     5.00  1160.45   0.0061  -0.0060   1.0049  0.9952
LANDMARKS
A maximum: T/w = 0.1678, T = 38.94 K, value 1.2369
B maximum: T/w = 0.1255, T = 29.12 K, value 1.4848
A back to 1: T/w = 0.2790, T = 64.74 K, value 1.0000
B back to 1: T/w = 0.1891, T = 43.89 K, value 1.0000
B minimum: T/w = 0.4862, T = 112.85 K, value -0.2709
B = 0: T/w = 0.3061, T = 71.04 K, A there 0.9175
S/S0 at A maximum: 1.9895
C/C0 at B maximum: 2.1878
C/C0 at B minimum: 0.7833
bare gamma0 = 2.3571 mJ/(mol K^2)
At the B maximum, T = 29.12 K, in mJ/(mol K):
   bare C0 = 68.64, (1+lambda)C0 = 123.55
   full electronic C = 150.17
   lattice C, three branches = 548.0
largest extra entropy = 122.90 mJ/(mol K)
all good
```
